# Decay modes of a symmetrically excited wafer with surface recombination: verification in Python

```python
"""
Result under test: a wafer with equal surface recombination velocity S on both
faces, diffusivity D, thickness W and no bulk recombination is excited evenly
about its mid-plane. The second even decay mode then has more than nine times
the decay rate of the fundamental, for every finite S > 0.

Symbols: z = position / (W/2), from -1 to 1;  h = S W / (2 D);
u = mode number, decay rate = D (2 u / W)^2;  scaled rate = u^2.
Even modes cos(u z): u tan u = h.  Odd modes sin(u z): u cot u = -h.
"""
import numpy as np
from numpy.polynomial import legendre as leg
from scipy import constants as const
from scipy.integrate import solve_ivp
from scipy.linalg import eigh, expm
from scipy.optimize import brentq

pi = np.pi


def even_root(h, m):
    return brentq(lambda u: u*np.sin(u) - h*np.cos(u),
                  m*pi, (m + 0.5)*pi, xtol=1e-14, rtol=1e-14)


def odd_root(h, m):
    return brentq(lambda u: u*np.cos(u) + h*np.sin(u),
                  (m + 0.5)*pi, (m + 1)*pi, xtol=1e-14, rtol=1e-14)


def amplitude(u):
    """Coefficient of cos(u z) for a uniform start of unit density."""
    return 4*np.sin(u) / (2*u + np.sin(2*u))


# Galerkin solution of the diffusion problem in normalised Legendre polynomials
size = 24
nodes, weights = leg.leggauss(48)
norm = np.sqrt((2*np.arange(size) + 1) / 2)
unit = np.eye(size)
basis = norm[:, None] * leg.legval(nodes, unit)
slope = norm[:, None] * leg.legval(nodes, leg.legder(unit))
left_face = norm * leg.legval(-1.0, unit)
right_face = norm * leg.legval(1.0, unit)
stiffness = (slope*weights) @ slope.T
mass = (basis*weights) @ basis.T


def galerkin(h_left, h_right, bulk=0.0):
    """Scaled decay rates and mode vectors, from the weak form."""
    matrix = (stiffness + bulk*mass
              + h_left*np.outer(left_face, left_face)
              + h_right*np.outer(right_face, right_face))
    return eigh(matrix)


def start_weights(vectors, profile):
    """Contribution of each mode at the left face and in the average."""
    coefficient = vectors.T @ (basis*weights) @ profile
    at_face = coefficient * (vectors.T @ left_face)
    in_average = coefficient * (vectors.T @ (basis @ weights)) / 2
    return at_face, in_average


# Root equations and uniform-start shares against the diagonalization
for h in (0.01, 0.3, 1.0, 5.0, 50.0):
    rates, vectors = galerkin(h, h)
    roots = [even_root(h, 0), odd_root(h, 0), even_root(h, 1), odd_root(h, 1)]
    assert np.allclose(rates[:4], np.square(roots), rtol=1e-8, atol=0)
    _, average = start_weights(vectors, np.ones_like(nodes))
    for index, u in ((0, roots[0]), (2, roots[2])):
        assert abs(average[index] - amplitude(u)*np.sin(u)/u) < 1e-9

# Logarithmic slope of the mode numbers, by central differences
step = 1e-3
for h in (0.1, 1.0, 10.0):
    upper = galerkin(h*np.exp(step), h*np.exp(step))[0][:4]
    lower = galerkin(h*np.exp(-step), h*np.exp(-step))[0][:4]
    measured = 0.5*np.log(upper/lower) / (2*step)
    middle = galerkin(h, h)[0][:4]
    assert np.allclose(measured, h/(h + h*h + middle), rtol=0, atol=1e-6)

# The bound, the strict fall with h, and the weaker bound for the odd mode
scan = np.array([galerkin(h, h)[0][:3] for h in np.logspace(-2, 2.5, 19)])
even_ratio = scan[:, 2] / scan[:, 0]
odd_ratio = scan[:, 1] / scan[:, 0]
assert np.all(even_ratio > 9) and np.all(np.diff(even_ratio) < 0)
assert np.all(odd_ratio > 4) and np.all(np.diff(odd_ratio) < 0)

# Limiting laws; tolerances cover the next order in h or 1/h
weak = galerkin(1e-3, 1e-3)[0]
assert abs(weak[2]/weak[0] / (pi**2/1e-3) - 1) < 1e-3
strong = galerkin(300.0, 300.0)[0]
assert abs((strong[2]/strong[0] - 9) / (12*pi**2/300.0**3) - 1) < 0.02

# Example: p-type silicon wafer with oxidised faces, rough typical values
temperature = 300.0          # K
thickness = 0.03             # cm
mobility_n, mobility_p = 1200.0, 400.0   # cm2/Vs
velocity = 1000.0            # cm/s
doping, injection = 1e16, 1e13           # cm^-3
thermal_voltage = const.k*temperature/const.e
diffusivity = mobility_n*thermal_voltage
half = thickness/2
h = velocity*half/diffusivity
u1, u2, u_odd = even_root(h, 0), even_root(h, 1), odd_root(h, 0)
per_second = diffusivity/half**2
rate1, rate2, rate_odd = (per_second*u*u for u in (u1, u2, u_odd))
amp1, amp2 = amplitude(u1), amplitude(u2)
share1, share2 = amp1*np.sin(u1)/u1, amp2*np.sin(u2)/u2
clean_time = np.log(abs(amp2/amp1)/0.01) / (rate2 - rate1)

# Direct time evolution on a finite-volume grid for the same h
cells = 301
dz = 2/cells
z = -1 + dz*(np.arange(cells) + 0.5)
operator = (2*np.eye(cells) - np.eye(cells, k=1) - np.eye(cells, k=-1))/dz**2
edge = 1/dz**2 + h/(1 + h*dz/2)/dz
operator[0, 0] = operator[-1, -1] = edge
scaled_time = 0.1
propagator = expm(-operator*scaled_time)
evolved = propagator @ np.ones(cells)
many = [even_root(h, m) for m in range(12)]
terms = [amplitude(u)*np.exp(-u*u*scaled_time)*np.cos(u*z) for u in many]
assert np.max(np.abs(evolved - sum(terms))) < 1e-4
assert np.max(np.abs(evolved - terms[0])) > 1e-2
even_start = propagator @ np.cosh(2*z)
assert abs(even_start[0] - even_start[-1]) < 1e-9
one_sided = np.exp(-z)
six = np.linalg.matrix_power(propagator, 6) @ one_sided
nine = np.linalg.matrix_power(propagator, 9) @ one_sided
odd_decay = np.log((six[0] - six[-1])/(nine[0] - nine[-1])) / (3*scaled_time)
assert abs(odd_decay/u_odd**2 - 1) < 1e-3

# Bulk recombination: rate at which the ratio has fallen to nine
bulk_limit = (rate2 - 9*rate1)/8
with_bulk = galerkin(h, h, bulk_limit/per_second)[0]
assert abs(with_bulk[2]/with_bulk[0] - 9) < 1e-7
bulk_lifetime = 1e-3         # s, rough
bulk_rates = galerkin(h, h, 1/bulk_lifetime/per_second)[0]

# Slowest radial mode of a lit disc with an absorbing rim. This is a lower bound:
# a uniformly lit disc loses carriers several times faster while they live
disc_radius = 1.0            # cm
bessel_zero = brentq(lambda s: __import__("scipy.special").special.j0(s), 2, 3)
lateral_rate = diffusivity*(bessel_zero/disc_radius)**2

# Unequal faces, uniform start
mismatch = 0.10
uneven, uneven_vectors = galerkin(h*(1 + mismatch), h*(1 - mismatch))
uneven_face, _ = start_weights(uneven_vectors, np.ones_like(nodes))

# Equal faces, weakly absorbed light from the left, no reflection at the back
absorption = 10.0            # 1/cm, rough, near the band edge
equal, equal_vectors = galerkin(h, h)
light = np.exp(-absorption*half*(nodes + 1))
light_face, light_average = start_weights(equal_vectors, light)
assert abs(light_average[1]) < 1e-10 and abs(light_face[1]) > 1e-3

# Warmer wafer: mobility taken as T^-2.4, the law for lightly doped silicon
# (nearer T^-2.1 at this doping), S held fixed
hot = 350.0
hot_diffusivity = diffusivity*(hot/temperature)**(1 - 2.4)
hot_h = velocity*half/hot_diffusivity
hot_u1, hot_u2 = even_root(hot_h, 0), even_root(hot_h, 1)
hot_lifetime = half**2/(hot_diffusivity*hot_u1**2)

# Ambipolar diffusivity at the chosen injection
holes = doping + injection
diffusivity_p = mobility_p*thermal_voltage
ambipolar = (injection + holes)/(injection/diffusivity_p + holes/diffusivity)

# Surface band bending from fixed positive oxide charge, depletion side
oxide_charge = 5e10          # elementary charges per cm2, rough
permittivity = 11.7*const.epsilon_0/100   # F/cm
debye = np.sqrt(permittivity*thermal_voltage/(const.e*doping))
field = oxide_charge/(doping*debye)       # scaled surface field
bending = brentq(lambda v: v - 1 + np.exp(-v) - field**2/2, 1e-6, 20)


def reached(s, y):
    return y[0] - bending


reached.terminal = True
poisson = solve_ivp(lambda s, y: [y[1], 1 - np.exp(-y[0])], (0, 60),
                    [1e-6, 1e-6], events=reached, rtol=1e-10, atol=1e-13)
assert poisson.status == 1
assert abs(poisson.y_events[0][0][1]/field - 1) < 1e-5


def relative_velocity(excess, intrinsic=1e10):
    """Surface recombination per excess electron, for a midgap level with equal
    capture velocities. The band bending is held at its dark value; its fall
    under injection, also by charging of interface states, lowers S further."""
    electrons = (intrinsic**2/doping + excess)*np.exp(bending)
    surface_holes = (doping + excess)*np.exp(-bending)
    drive = electrons*surface_holes - intrinsic**2
    return drive/(electrons + surface_holes + 2*intrinsic)/excess


velocity_change = relative_velocity(injection)/relative_velocity(1e8) - 1

print(f"temperature: {temperature:.0f} K")
print(f"wafer thickness: {thickness*1e4:.0f} um")
print(f"electron mobility: {mobility_n:.0f} cm2/Vs")
print(f"surface recombination velocity: {velocity:.0f} cm/s")
print(f"doping: {doping:.1e} cm^-3")
print(f"injection: {injection:.1e} cm^-3")
print(f"thermal voltage: {thermal_voltage*1e3:.3f} mV")
print(f"diffusivity D: {diffusivity:.3f} cm2/s")
print(f"h = S W/(2 D): {h:.5f}")
print(f"u of fundamental: {u1:.5f}")
print(f"u of first odd mode: {u_odd:.5f}")
print(f"u of second even mode: {u2:.5f}")
print(f"rate of fundamental: {rate1:.4e} 1/s")
print(f"rate of second even mode: {rate2:.4e} 1/s")
print(f"lifetime of fundamental: {1e6/rate1:.3f} us")
print(f"lifetime of first odd mode: {1e6/rate_odd:.3f} us")
print(f"lifetime of second even mode: {1e6/rate2:.4f} us")
print(f"rate ratio, second even/fundamental: {rate2/rate1:.3f}")
print(f"rate ratio, first odd/fundamental: {rate_odd/rate1:.3f}")
print(f"uniform start, amplitude of fundamental: {amp1:.5f}")
print(f"uniform start, amplitude of second even: {amp2:.5f}")
print(f"share of fundamental in average: {100*share1:.3f} %")
print(f"share of second even in average: {100*share2:.3f} %")
print(f"second even below 1% at mid-wafer after: {clean_time*1e6:.3f} us")
print("table: S (cm/s), h, fundamental lifetime (us), rate ratio")
for s in (1e1, 1e2, 1e3, 1e4, 1e5, 1e6):
    hs = s*half/diffusivity
    a, b = even_root(hs, 0), even_root(hs, 1)
    print(f"  {s:.0e}  {hs:.5g}  {1e6/(per_second*a*a):.4g}  {(b/a)**2:.7g}")
print("neglected effects:")
print(f"bulk lifetime assumed: {bulk_lifetime*1e3:.1f} ms")
print(f"bulk rate/fundamental rate: {100/bulk_lifetime/rate1:.2f} %")
print(f"rate ratio with this bulk: {bulk_rates[2]/bulk_rates[0]:.3f}")
print(f"bulk lifetime that gives ratio nine: {1e6/bulk_limit:.3f} us")
print(f"lit disc radius: {disc_radius:.1f} cm")
print(f"slowest lateral mode (lower bound)/fundamental rate: {100*lateral_rate/rate1:.2f} %")
print(f"face mismatch of S, up and down: {100*mismatch:.0f} %")
print(f"mismatch, second/first rate: {uneven[1]/uneven[0]:.3f}")
print("mismatch, second/first amplitude at high-S face: "
      f"{100*uneven_face[1]/uneven_face[0]:.2f} %")
print(f"one-sided light, absorption: {absorption:.0f} 1/cm")
print("one-sided light, odd/fundamental at lit face: "
      f"{100*light_face[1]/light_face[0]:.2f} %")
print(f"at {hot:.0f} K, D: {hot_diffusivity:.2f} cm2/s")
print(f"at {hot:.0f} K, fundamental lifetime: {hot_lifetime*1e6:.3f} us")
print(f"at {hot:.0f} K, rate ratio: {(hot_u2/hot_u1)**2:.3f}")
print(f"ambipolar change of D: {100*(ambipolar/diffusivity - 1):.3f} %")
print(f"oxide charge: {oxide_charge:.1e} charges/cm2")
print(f"surface band bending: {bending*thermal_voltage*1e3:.1f} mV")
print(f"space-charge width if fully depleted, charge/doping: {oxide_charge/doping*1e7:.0f} nm")
print(f"change of S at this injection, band bending held at dark value: {100*velocity_change:.2f} %")
print("no test failed")
```

It prints:

```
temperature: 300 K
wafer thickness: 300 um
electron mobility: 1200 cm2/Vs
surface recombination velocity: 1000 cm/s
doping: 1.0e+16 cm^-3
injection: 1.0e+13 cm^-3
thermal voltage: 25.852 mV
diffusivity D: 31.022 cm2/s
h = S W/(2 D): 0.48352
u of fundamental: 0.64401
u of first odd mode: 1.82922
u of second even mode: 3.28762
rate of fundamental: 5.7185e+04 1/s
rate of second even mode: 1.4902e+06 1/s
lifetime of fundamental: 17.487 us
lifetime of first odd mode: 2.168 us
lifetime of second even mode: 0.6710 us
rate ratio, second even/fundamental: 26.060
rate ratio, first odd/fundamental: 8.068
uniform start, amplitude of fundamental: 1.06820
uniform start, amplitude of second even: -0.08481
share of fundamental in average: 99.587 %
share of second even in average: 0.375 %
second even below 1% at mid-wafer after: 1.446 us
table: S (cm/s), h, fundamental lifetime (us), rate ratio
  1e+01  0.0048352  1502  2046.486
  1e+02  0.048352  152.4  209.4468
  1e+03  0.48352  17.49  26.06012
  1e+04  4.8352  4.247  9.457614
  1e+05  48.352  3.062  9.00098
  1e+06  483.52  2.952  9.000001
neglected effects:
bulk lifetime assumed: 1.0 ms
bulk rate/fundamental rate: 1.75 %
rate ratio with this bulk: 25.629
bulk lifetime that gives ratio nine: 8.200 us
lit disc radius: 1.0 cm
slowest lateral mode (lower bound)/fundamental rate: 0.31 %
face mismatch of S, up and down: 10 %
mismatch, second/first rate: 8.091
mismatch, second/first amplitude at high-S face: 2.68 %
one-sided light, absorption: 10 1/cm
one-sided light, odd/fundamental at lit face: 12.80 %
at 350 K, D: 25.00 cm2/s
at 350 K, fundamental lifetime: 18.104 us
at 350 K, rate ratio: 22.178
ambipolar change of D: -0.199 %
oxide charge: 5.0e+10 charges/cm2
surface band bending: 39.6 mV
space-charge width if fully depleted, charge/doping: 50 nm
change of S at this injection, band bending held at dark value: -2.09 %
no test failed
```
